# Sublattice sign of adatom interactions on a half-filled bipartite lattice

A lattice-gas or kinetic Monte Carlo calculation of interacting adatoms can take its input from a table of pair energies. One must decide whether those energies may be read from one slowly varying function of distance, or whether pairs on the same sublattice and pairs on opposite sublattices must be treated separately. For the interaction carried by the electrons of a half-filled bipartite lattice, the sublattice decides the sign: two weak identical site perturbations attract on the same sublattice and repel on opposite ones. The derivation also shows when this rule may be used, because sufficiently strong perturbations reverse it.

## Model and definition of the interaction

Let the sites form two sets, $A$ and $B$. Independent electrons hop only between the sets, and all site energies are equal and set to zero. With $A$ sites listed first, the one-electron Hamiltonian is

$$h=\begin{pmatrix}0&K\\K^\dagger&0\end{pmatrix}.\tag{1}$$

The hopping block $K$ may be real or complex. In the algebra $\hbar=1$, and $g$ is the spin factor, 2 for electrons of both spins. The crystal acts as a reservoir that holds the chemical potential at $\mu=0$.

This is half filling. Let $D$ be the diagonal matrix with $+1$ on $A$ and $-1$ on $B$. Then $DhD=-h$, so each state of energy $\varepsilon$ has a partner at $-\varepsilon$ with the same weight on every site. The Fermi function obeys $f(\varepsilon)+f(-\varepsilon)=1$, so every site holds $g/2$ electrons on average.

An adatom is represented by a shift $U$ of the energy of the site beneath it. With $\Omega$ the grand potential, the interaction energy of shifts on sites $i\ne j$ is

$$W=\Omega(i,j)-\Omega(i)-\Omega(j)+\Omega(0).\tag{2}$$

Attraction means $W<0$ and repulsion $W>0$, relative to independent adatoms. This is a statement about an energy, not about the direction of the force at each distance.

## The interaction in terms of Green functions

Let $V$ be the diagonal matrix of site shifts, and turn it on as $\lambda V$ with $0\le\lambda\le1$. The derivative of $\Omega$ is the mean value of the perturbation:

$$\frac{d\Omega}{d\lambda}=g\,\mathrm{Tr}\,[V f(h+\lambda V)].\tag{3}$$

The Fermi function has the expansion

$$f(x)=\frac12+k_BT\sum_n\frac1{i\omega_n-x},\qquad \omega_n=(2n+1)\pi k_BT,\tag{4}$$

where terms at $\pm\omega_n$ are added in pairs. Define $G(i\omega)=(i\omega-h)^{-1}$. Then

$$\frac{d}{d\lambda}\ln\det(1-\lambda GV)=-\mathrm{Tr}\,[V(G^{-1}-\lambda V)^{-1}],\tag{5}$$

and $G^{-1}-\lambda V=i\omega-h-\lambda V$ is the matrix needed in (3). Inserting (4) and integrating over $\lambda$ gives

$$\Omega(V)-\Omega(0)=\frac g2\mathrm{Tr}\,V-gk_BT\sum_n\ln\det(1-GV).\tag{6}$$

The determinants at $\omega_n$ and $-\omega_n$ are complex conjugates, because $G(-i\omega)=G(i\omega)^\dagger$. Each pair therefore contributes $2\ln|\det|$, and no choice of branch is left open.

For one shifted site the determinant is $1-UG_{ii}$. For two it is

$$(1-UG_{ii})(1-UG_{jj})-U^2G_{ij}G_{ji}.\tag{7}$$

The trace term in (6) is additive and cancels in (2). Dividing (7) by the two single-site determinants leaves

$$W=-gk_BT\sum_n\ln\left[1-\tau_i\tau_jG_{ij}G_{ji}\right],\quad \tau_i=\frac{U}{1-UG_{ii}}.\tag{8}$$

Within this model (8) holds for any $U$. To lowest order $\tau_i=U$ and $\ln(1-x)=-x$, so

$$W=U^2\chi_{ij},\qquad \chi_{ij}=gk_BT\sum_nG_{ij}G_{ji}.\tag{9}$$

For unequal shifts the same expansion gives $U_iU_j\chi_{ij}$. Since $\partial\Omega/\partial V_i=n_i$, the coefficient is the density response $\chi_{ij}=\partial n_i/\partial V_j$.

The expansion is controlled if $U\|G\|\ll1$ at all frequencies in the sum. The eigenvalues of $G$ are $1/(i\omega_n-\varepsilon)$, so $\|G\|\le1/(\pi k_BT)$, and $U\ll\pi k_BT$ suffices. If no level lies within $\Delta$ of zero, $U\ll\Delta$ also suffices. Neither condition is necessary: in an extended crystal the elements of $G$ that enter (8) can be small although its norm is large.

## The sign at each frequency

Write the first block column of $(i\omega-h)G=1$:

$$i\omega G_{AA}-KG_{BA}=1,\qquad -K^\dagger G_{AA}+i\omega G_{BA}=0.\tag{10}$$

The second equation gives $G_{BA}=K^\dagger G_{AA}/(i\omega)$. Substituting this in the first and multiplying by $i\omega$ gives $(-\omega^2-KK^\dagger)G_{AA}=i\omega$. With

$$M=(\omega^2+KK^\dagger)^{-1},\tag{11}$$

which is Hermitian and positive definite for $\omega\ne0$, the blocks are

$$G_{AA}=-i\omega M,\quad G_{BA}=-K^\dagger M,\quad G_{AB}=-MK.\tag{12}$$

The last block follows from $G_{AB}(i\omega)=[G_{BA}(-i\omega)]^\dagger$.

For two $A$ sites, $M_{ji}=M_{ij}^*$, so

$$G_{ij}G_{ji}=(-i\omega)^2M_{ij}M_{ji}=-\omega^2|M_{ij}|^2\le0.\tag{13}$$

For $i$ in $A$ and $j$ in $B$, $K^\dagger M=(MK)^\dagger$, so

$$G_{ij}G_{ji}=(MK)_{ij}(K^\dagger M)_{ji}=|(MK)_{ij}|^2\ge0.\tag{14}$$

Two $B$ sites follow (13) with $M'=(\omega^2+K^\dagger K)^{-1}$ in place of $M$. Every term of (9) has the same sign, hence

$$\chi_{ij}\le0\ \text{(same sublattice)},\qquad \chi_{ij}\ge0\ \text{(opposite)}.\tag{15}$$

Real hopping was not needed. The result holds at any $T>0$. At $T=0$ the sum $k_BT\sum_n$ becomes $\int d\omega/2\pi$, and (15) remains true if a finite system has no zero-energy states or if the integral for an infinite system converges.

Physically, raising the energy of one site lowers the density on its own sublattice and raises it on the other. A second upward shift costs less where electrons have been depleted and more where they have accumulated. For two downward shifts both changes reverse, and the interaction keeps its sign. One upward and one downward shift have the opposite interaction.

**When the inequality is strict.** At large $\omega$,

$$M=\frac1{\omega^2}\sum_{m\ge0}\left(-\frac{KK^\dagger}{\omega^2}\right)^m.\tag{16}$$

The element $(KK^\dagger)^m_{ij}$ sums the products of hoppings along paths of $2m$ steps. If all hoppings are real with one sign, these products cannot cancel. On a connected lattice the shortest path then leaves a nonzero term at large frequency, and the same argument applies to $MK$ with an odd number of steps. Thus $\chi_{ij}\ne0$. With mixed signs it may vanish. A four-site ring with $K=t\begin{pmatrix}1&1\\1&-1\end{pmatrix}$ has $KK^\dagger=2t^2$, so $M$ is diagonal and the two $A$ sites do not interact at all.

As a test of (9) and (12), four random lattices were diagonalized, with $6+6$ and $5+7$ sites and with real and complex Gaussian hoppings of unit variance per component. At $k_BT=0.3$ and $U=10^{-3}$, $W/U^2$ from (2) agreed with $\chi_{ij}$ within $8.4\times10^{-8}$ for all 264 pairs, and all signs obeyed (15).

## Two sites: the weak and strong cases

Take one $A$ site and one $B$ site, hopping $-t$ with $t>0$, one spin, and $T\to0$. Equation (12) gives $G_{AB}=t/(\omega^2+t^2)$, and

$$\chi_{AB}=\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\frac{t^2}{(\omega^2+t^2)^2}=\frac{t^2}{2\pi}\frac{\pi}{2t^3}=\frac1{4t}.\tag{17}$$

Direct diagonalization confirms this. The lower level is $-t$ without shifts, $U/2-\sqrt{t^2+U^2/4}$ with one shift, and $U-t$ with two. For $0<U<t$ exactly one level is occupied in each case, and

$$W=2\sqrt{t^2+U^2/4}-2t=\frac{U^2}{4t}-\frac{U^4}{64t^3}+\dots\tag{18}$$

For $t=1$ and $U=0.1$ this is $0.0024984$, against $0.0025000$ at second order.

When $U>t$, the level $U-t$ lies above $\mu=0$ and empties, so $\Omega(i,j)=0$. Then

$$W=\sqrt{U^2+4t^2}-U-t.\tag{19}$$

This vanishes when $U^2+4t^2=(U+t)^2$, that is, at $U=3t/2$. For larger $U$ it is negative and tends to $-t$. Repulsion has become attraction. The reservoir matters here: if the number of electrons were held at one, the first expression in (18) would apply for every $U$ and the sign would not change.

## Strong perturbations in general

The first correction to (9) is of order $U^4$ wherever the expansion in $U$ exists. To see this, use $D(h+V)D=-(h-V)$. The levels of $h+V$ are minus the levels $\varepsilon'$ of $h-V$. Since $\ln(1+e^{\beta\varepsilon'})=\beta\varepsilon'+\ln(1+e^{-\beta\varepsilon'})$, with $\beta=1/k_BT$,

$$\Omega(V)=\Omega(-V)-g\,\mathrm{Tr}(h-V)=\Omega(-V)+g\,\mathrm{Tr}\,V.\tag{20}$$

The trace cancels in (2), so $W(U)=W(-U)$ and odd powers are absent.

For $U\to\infty$ at fixed $T>0$ the two sites are empty and effectively removed. Then $\tau_i\to-1/G_{ii}$. For two $A$ sites, (12) and (13) give

$$\tau_i\tau_jG_{ij}G_{ji}\to\frac{|M_{ij}|^2}{M_{ii}M_{jj}},\qquad 0\le\frac{|M_{ij}|^2}{M_{ii}M_{jj}}<1.\tag{21}$$

The upper bound is the Cauchy–Schwarz inequality for a positive definite matrix. The logarithm in (8) is therefore negative or zero, and $W\ge0$. For opposite sublattices the numerator (14) is positive but $G_{ii}G_{jj}=-\omega^2M_{ii}M'_{jj}$ is negative, so

$$\tau_i\tau_jG_{ij}G_{ji}\to-\frac{|(MK)_{ij}|^2}{\omega^2M_{ii}M'_{jj}}\le0,\tag{22}$$

and $W\le0$. Both signs of the weak-coupling rule are reversed. The cause is the phase of $\tau_i$: it is real for a weak perturbation and imaginary in the strong limit, so $\tau_i\tau_j$ changes sign.

## Leaving half filling

At $\mu\ne0$ the frequency $i\omega$ is replaced by $z=i\omega+\mu$, and $G_{AA}=z(z^2-KK^\dagger)^{-1}$ is no longer $i$ times a Hermitian matrix. The argument for (13) then fails. The failure is visible in a ring of 40 sites with nearest-neighbour hopping $-t$, one spin and $k_BT=0.05t$. For sites two spacings apart, $\chi=-0.041/t$ at half filling but $+0.048/t$ at quarter filling. The same pair attracts in one case and repels in the other.

## Adsorbates on graphene

The nearest-neighbour $\pi$ model of graphene satisfies (1). Take rough typical parameters, hopping $t=2.7$ eV and lattice constant $2.46$ Å, and a site shift $U=0.5$ eV to represent a weakly bound adsorbate above a carbon atom. Both spins are included. The table gives $W$ in units of $10^{-3}$ eV at zero temperature. Its last two columns replace the static shift by an adsorbate level, or add electron repulsion, as explained below.

| Pair, distance (Å) | Second order | Level | Screened |
|---|---:|---:|---:|
| AB, 1.42 | 7.24 | 1.88 | 7.32 |
| AA, 2.46 | −0.590 | −0.060 | −0.566 |
| AB, 2.84 | 2.67 | 1.28 | 1.77 |
| AA, 4.92 | −0.016 | −0.010 | −0.051 |
| AB, 7.10 | 0.339 | 0.245 | 0.154 |
| AA, 7.38 | −0.050 | −0.033 | −0.030 |

For the closest pair the response is $\chi=W/U^2=0.00724/0.25=0.029$ eV$^{-1}$. Changing from 202 to 301 mesh points per direction, and from 64 to 96 frequencies, moves the second-order values by at most 0.02%.

The pairs at 7.10 and 7.38 Å answer the opening question. Their distances differ by 4%, yet their energies have opposite signs and differ in size by a factor of $0.339/0.0505=6.7$. Within this model, one slowly varying function of distance for all pairs would misrepresent them. A table with a separate entry for each exact distance keeps the two kinds apart: in graphene the squared distance, in units of the squared lattice constant, is an integer for two sites of the same sublattice and an integer plus $1/3$ for opposite ones.

**Is 0.5 eV weak?** At $\omega\to0$, $\omega G_{AA}\to0$, and the diagonal element of the first equation in (10) reduces to $3tG_{BA}=1$ for nearest neighbours, by symmetry. Hence $UG_{BA}=0.5/8.1=0.062$, whose square is $0.004$. Using (8) instead of (9) reduces the closest AB energy from $7.243$ to $7.189\times10^{-3}$ eV, or 0.7%, and the closest AA energy by 1.1% in magnitude. As $U$ is raised, the first sign reversal for each of these two pairs occurs near 9 eV. With the sites removed, their energies are $-2.7$ and $+0.23$ eV; the numerical settings above shift the removed-site energies of the six pairs by at most about 1%. Convergence with the mesh is slow in this limit: for the infinite lattice the AA pair at 7.38 Å has $+0.076$ eV rather than the listed $+0.075$ eV, while the two values quoted here are unchanged.

**Temperature, doping and further hopping.** These comparisons use second order and the static $U=0.5$ eV. Heating undoped graphene from 300 to 900 K changes the AA energy at 7.38 Å from $-5.07$ to $-5.33\times10^{-5}$ eV, an increase of 5% in magnitude. At 300 K, moving the chemical potential $0.2$ eV from the Dirac point increases it by 12%. The AB energies change by less than 1% in both comparisons. A second-neighbour hopping of $0.1$ eV, with $\mu$ kept at the Dirac point, changes each of the six energies by about 1% or less. All signs survive, although (15) no longer guarantees them in the last two cases. Heavier doping does change them: at $1.0$ eV from the Dirac point the AB energy at 7.10 Å is about ten times smaller, and at $1.5$ eV the three most distant pairs have reversed sign.

**A real adsorbate level.** An orbital at $\varepsilon_d$, coupled to its carbon site by $w$, can be eliminated from the Green-function equations. It leaves the frequency-dependent shift

$$U(i\omega)=\frac{w^2}{i\omega-\varepsilon_d}.\tag{23}$$

At order $w^4$, $U^2$ in (9) moves inside the frequency sum. Its imaginary part is odd in $\omega$ and cancels. Relative to the static value $w^4/\varepsilon_d^2$, its real part is

$$\frac{\varepsilon_d^2(\varepsilon_d^2-\omega^2)}{(\varepsilon_d^2+\omega^2)^2}.\tag{24}$$

This factor is below one for $\omega\ne0$ and negative for $|\omega|>|\varepsilon_d|$. It weakens the interaction and removes the general guarantee of its sign. For $\varepsilon_d=-2$ eV and $w=1$ eV, the static shift is $1^2/2=0.5$ eV, as before. At order $w^4$, which the table shows, the closest AB energy nevertheless falls to 26% of its static value, and the closest AA energy to 10%. At 7.10 Å, 72% remains. Since $w$ is not very small here, higher orders matter somewhat: inserting (23) in (8) lowers the tabulated closest AB energy by a further 10%, the closest AA energy by 24% in magnitude, and the other four by 5 to 8%. All six signs persist. The large losses at short range show that frequencies comparable with $|\varepsilon_d|$ matter there. For close pairs, a static shift is thus a poor substitute for this level even though $U$ is small compared with $t$.

**Electron repulsion.** In the random-phase approximation the density responds to the applied shift and to the Hartree potential of the induced density, $\delta n=\chi^0(V+v\,\delta n)$. The response is therefore

$$\chi=(1-\chi^0v)^{-1}\chi^0,\tag{25}$$

where $\chi^0$ is the response (9). The last column of the table uses an Ohno repulsion with on-site value 10 eV in a periodic cell of $16\times16$ unit cells. The signs persist for these six pairs, but (15) does not ensure this. The magnitudes change unevenly: the AB energy at 7.10 Å is more than halved, while the AA energy at 4.92 Å is about three times larger. The AA energy at 7.38 Å converges slowly with cell size: it is $-1.8\times10^{-5}$ eV in a $10\times10$ cell, $-3.0\times10^{-5}$ eV in the $16\times16$ cell and $-3.4\times10^{-5}$ eV in an $80\times80$ cell. The table entry is thus about 14% too small in magnitude; the other five change by about 1% or less.

## Use in a growth calculation

At 900 K, $k_BT=0.0776$ eV. The static second-order energy of the closest AB pair is $0.00724$ eV, equivalent to 84 K. It changes the Boltzmann weight of that pair by a factor $e^{-0.00724/0.0776}=0.91$. The interaction is then a small bias on pair populations at that temperature, and with the adsorbate level above it is smaller still.

The chosen parameters describe a weak top-site adsorbate, not a particular atom. A covalently bound hydrogen atom largely withdraws its carbon's $\pi$ orbital from the network, so the removed-site limit is the more relevant electronic starting point and the weak-coupling signs should not be used. That limit indicates signs rather than magnitudes: for a strongly coupled level near the Dirac point, $w=5.4$ eV and $\varepsilon_d=-0.17$ eV in (23) and (8), the six signs are those of removed sites, but the energies are only about 40 to 75% as large. An adatom in a hollow site perturbs six carbon atoms, three on each sublattice; its second-order energy is a sum of $\chi_{ij}$ with both signs, and (15) alone does not determine the total. Elastic forces, direct overlap of adsorbate orbitals, exchange and substrate screening are also absent from the energies above. They must be estimated before these values enter a table of pair energies. The numerical output below lists the tabulated energies.

## Computed values

```
random-lattice pairs tested: 264
largest |W/U^2 - chi| there (model units): 8.4e-08
two sites, t=1, U=0.1: W = 0.0024984, U^2/4t = 0.0025000
chain chi at 2 spacings, half filling (1/t): -0.0413
chain chi at 2 spacings, quarter filling (1/t): 0.0478
graphene hopping: 2.7 eV; lattice constant: 2.46 angstrom
site shift U: 0.5 eV
T=0: pair, distance (angstrom), W 2nd order, W all orders,
     W sites removed (eV)
AB 1.42 +7.243e-03 +7.189e-03 -2.707
AA 2.46 -5.897e-04 -5.834e-04 +0.226
AB 2.84 +2.670e-03 +2.653e-03 -1.279
AA 4.92 -1.565e-05 -1.557e-05 +0.021
AB 7.10 +3.392e-04 +3.378e-04 -0.475
AA 7.38 -5.049e-05 -5.020e-05 +0.075
largest mesh+quadrature shift, 2nd order: 0.020 %
largest mesh+quadrature shift, sites removed: 1.03 %
U of first sign reversal, closest AB pair: 9.1 eV
U of first sign reversal, closest AA pair: 9.1 eV
doping: 0.2 eV; second-neighbour hopping: 0.1 eV
2nd-order W (eV): pair, distance (angstrom), 300 K, 900 K,
     300 K doped, 300 K with second-neighbour hopping
AB 1.42 +7.242e-03 +7.241e-03 +7.240e-03 +7.251e-03
AA 2.46 -5.898e-04 -5.911e-04 -5.926e-04 -5.837e-04
AB 2.84 +2.670e-03 +2.669e-03 +2.668e-03 +2.663e-03
AA 4.92 -1.570e-05 -1.647e-05 -1.743e-05 -1.568e-05
AB 7.10 +3.392e-04 +3.378e-04 +3.367e-04 +3.390e-04
AA 7.38 -5.069e-05 -5.333e-05 -5.687e-05 -5.065e-05
adsorbate level: -2.0 eV; coupling: 1.0 eV
its static site shift: 0.50 eV
Ohno on-site repulsion: 10.0 eV
W (eV): pair, distance (angstrom), adsorbate level,
     screened 10x10 cell, screened 16x16 cell
AB 1.42 +1.883e-03 +7.314e-03 +7.321e-03
AA 2.46 -5.998e-05 -5.616e-04 -5.659e-04
AB 2.84 +1.279e-03 +1.767e-03 +1.769e-03
AA 4.92 -1.004e-05 -5.095e-05 -5.113e-05
AB 7.10 +2.449e-04 +1.504e-04 +1.542e-04
AA 7.38 -3.268e-05 -1.771e-05 -2.963e-05
```
